\section{How donors in BaTiO$_3$ change their compensation}

\subsection{The result and its conventions}

Lanthanum on a barium site of BaTiO$_3$ is taken here as a singly charged donor, $\mathrm{La_{Ba}^{\bullet}}$. Its charge can be balanced by a conduction electron or by a share of a negatively charged cation vacancy. A barium vacancy $V_{\mathrm{Ba}}''$ acts as a double acceptor, so one such vacancy compensates two donors. At a fixed annealing temperature, BaO activity and donor density, the oxygen pressure decides which partner the donors get.

Square brackets and the letters below denote numbers per volume:
\begin{itemize}
\item $D$: ionised donors; $n$: conduction electrons; $h$: holes;
\item $v_2=[V_{\mathrm{Ba}}'']$, $v_4=[V_{\mathrm{Ti}}'''']$ and $w=[V_{\mathrm{O}}^{\bullet\bullet}]$;
\item $p$: the oxygen partial pressure divided by 1 atm, a pure number.
\end{itemize}
Vacancy charges are counted relative to the perfect crystal. The equilibrium constants $K_{\mathrm{red}}$ and $K_S$ are defined in the first derivation.

With barium vacancies as the ionic partner, the result to be derived is
\begin{equation}
n\simeq
\begin{cases}
D, & p^{1/2}\ll \dfrac{K_{\mathrm{red}}}{2K_S D},\\[3mm]
\left(\dfrac{K_{\mathrm{red}}D}{2K_S}\right)^{1/2}p^{-1/4}, & p^{1/2}\gg \dfrac{K_{\mathrm{red}}}{2K_S D}.
\end{cases}
\label{result}
\end{equation}
The first line is electronic compensation, the second is compensation by vacancies. Oxygen vacancies and holes are assumed to contribute little to the charge balance in both.

\subsection{First derivation: mass action and neutrality}

Two reactions connect the defects to their surroundings. Reduction releases oxygen and leaves electrons behind:
\begin{equation}
\mathrm{O_O^{\times}}\rightleftharpoons V_{\mathrm{O}}^{\bullet\bullet}+2e'+\tfrac12\mathrm{O_2},
\qquad K_{\mathrm{red}}=w\,n^2p^{1/2}.
\label{red}
\end{equation}
The second reaction moves one BaO unit out of the crystal into a reservoir:
\begin{equation}
\mathrm{Ba_{Ba}^{\times}}+\mathrm{O_O^{\times}}\rightleftharpoons V_{\mathrm{Ba}}''+V_{\mathrm{O}}^{\bullet\bullet}+\mathrm{BaO},
\qquad K_S=v_2\,w.
\label{schottky}
\end{equation}
The BaO activity is held fixed and is absorbed in $K_S$.

Equation~\eqref{red} gives $w=K_{\mathrm{red}}/(n^2p^{1/2})$. Inserting this in Eq.~\eqref{schottky} gives
\begin{equation}
v_2=\frac{K_S}{K_{\mathrm{red}}}\,n^2p^{1/2}.
\label{vba}
\end{equation}
More oxygen therefore means more barium vacancies at a given electron density.

The full charge balance is $n+2v_2=D+2w+h$. With $2w$ and $h$ dropped, Eq.~\eqref{vba} turns it into a quadratic equation for $n$:
\begin{equation}
n+\frac{n^2}{D_*}=D,\qquad D_*=\frac{K_{\mathrm{red}}}{2K_S\,p^{1/2}}.
\label{quad}
\end{equation}
The quantity $D_*$ is a donor density set by temperature, BaO activity and oxygen pressure. The positive root is
\begin{equation}
n=\frac{D_*}{2}\left(\sqrt{1+\frac{4D}{D_*}}-1\right).
\label{root}
\end{equation}

For $D\ll D_*$ the square root is $1+2D/D_*$ to first order, and $n\to D$. For $D\gg D_*$ the term $4D/D_*$ dominates, and $n\to\sqrt{DD_*}$. Substituting $D_*$ reproduces both lines of Eq.~\eqref{result}.

The two limiting lines meet where $D=\sqrt{DD_*}$, that is, at $D=D_*$. Solved for the pressure, this is
\begin{equation}
p_*^{1/2}=\frac{K_{\mathrm{red}}}{2K_SD}.
\label{switch}
\end{equation}
At this point Eq.~\eqref{root} gives $n/D=(\sqrt5-1)/2$, or 0.618. The switch is thus a smooth crossover, and $p_*$ is the intersection of its asymptotes.

\paragraph{Titanium vacancies.} Suppose instead that $V_{\mathrm{Ti}}''''$ is the ionic partner. Removing one TiO$_2$ unit at fixed TiO$_2$ activity gives
\begin{equation}
\mathrm{Ti_{Ti}^{\times}}+2\mathrm{O_O^{\times}}\rightleftharpoons V_{\mathrm{Ti}}''''+2V_{\mathrm{O}}^{\bullet\bullet}+\mathrm{TiO_2},
\qquad K_T=v_4w^2.
\label{ti}
\end{equation}
Eliminating $w$ with Eq.~\eqref{red} yields $v_4=K_Tn^4p/K_{\mathrm{red}}^2$. The charge balance $n+4v_4=D$ becomes
\begin{equation}
n+\frac{4K_T\,p}{K_{\mathrm{red}}^2}\,n^4=D.
\label{quartic}
\end{equation}
When the vacancy term dominates,
\begin{equation}
n\simeq\left(\frac{K_{\mathrm{red}}^2D}{4K_T}\right)^{1/4}p^{-1/4}.
\label{tin}
\end{equation}
This line meets $n=D$ at $p=K_{\mathrm{red}}^2/(4K_TD^3)$. The pressure exponent is the same as for barium vacancies, while the donor exponent is $1/4$ instead of $1/2$.

\subsection{Second derivation: counting the states of a neutral crystal}

This route builds neutrality into the list of allowed states and then looks for the most probable one. Take a crystal of volume $\Omega$ with $N_D=D\Omega$ ionised donors. Let it contain $J$ cation vacancies of charge $-z$, where $z=2$ for barium and $z=4$ for titanium. Neutrality fixes the number of electrons:
\begin{equation}
N=N_D-zJ.
\end{equation}
The variable $J$ is therefore the one remaining degree of freedom.

Creating a vacancy consumes $z$ electrons and $z/4$ molecules of O$_2$, and it delivers one oxide unit to the reservoir:
\begin{align}
\mathrm{Ba_{Ba}^{\times}}+2e'+\tfrac12\mathrm{O_2}&\rightleftharpoons V_{\mathrm{Ba}}''+\mathrm{BaO},\\
\mathrm{Ti_{Ti}^{\times}}+4e'+\mathrm{O_2}&\rightleftharpoons V_{\mathrm{Ti}}''''+\mathrm{TiO_2}.
\end{align}
Let $g_z$ be the standard Gibbs energy of this step, with electrons at the conduction-band edge and without the configurational entropy of vacancies and electrons. Let $a_z$ be the activity of the oxide unit. The gas is ideal, so exchange with the surroundings contributes a factor
\begin{equation}
q_z=\frac{p^{z/4}}{a_z}\,e^{-g_z/k_BT}
\end{equation}
for each vacancy.

Let $S_z$ be the density of the cation sites and $N_C$ the effective density of states of the conduction band. Dilute vacancies have $S_z\Omega$ sites available, and nondegenerate electrons have $N_C\Omega$ effective states. Dividing by the permutations of identical particles gives the statistical weight
\begin{equation}
W(J)=\frac{(S_z\Omega)^J}{J!}\,\frac{(N_C\Omega)^N}{N!}\,q_z^{\,J}.
\label{weight}
\end{equation}

Adding one vacancy changes this weight by the ratio
\begin{equation}
\frac{W(J+1)}{W(J)}=\Lambda\,\frac{N(N-1)\cdots(N-z+1)}{J+1},
\qquad \Lambda=\frac{S_z\Omega\,q_z}{(N_C\Omega)^z}.
\label{ratio}
\end{equation}
The weight grows with $J$ while the ratio exceeds 1 and shrinks afterwards. For large $N$ and $J$ the maximum therefore lies at $J=\Lambda N^z$. Division by $\Omega$ removes the volume from the condition:
\begin{equation}
v_z=\kappa_z\,n^z\,p^{z/4},\qquad
\kappa_z=\frac{S_z}{a_zN_C^{\,z}}\,e^{-g_z/k_BT}.
\label{kappa}
\end{equation}

The maximum is sharp. With Stirling's formula the second derivative of $\ln W$ at the maximum is $-1/J-z^2/N$. In the Gaussian approximation the variance of $J$ is thus
\begin{equation}
\sigma_J^2=\frac{JN}{N+z^2J}.
\label{variance}
\end{equation}
It is smaller than $J$, and the variance of $N$, which is $z^2\sigma_J^2$, is smaller than $N$. The relative fluctuations of both numbers therefore vanish as the crystal grows at fixed concentrations. The most probable densities are then the macroscopic ones.

A small crystal shows this directly. Take $z=2$, 400 donors and $\Lambda=1/(2N_D)$, which places the crystal at the switch. Summing over every allowed $J$ with the weight~\eqref{weight} gives a mean $N/N_D$ of 0.6183. The large-crystal condition gives 0.6180.

Neutrality, $n+zv_z=D$, now reads
\begin{equation}
n+z\kappa_z\,n^zp^{z/4}=D.
\label{general}
\end{equation}
When electrons dominate, $n=D$. When vacancies dominate,
\begin{equation}
n\simeq\left(\frac{D}{z\kappa_z}\right)^{1/z}p^{-1/4}.
\label{genlimit}
\end{equation}
The pressure exponent does not depend on $z$, because each electron removed is paired with one quarter of an O$_2$ molecule.

\paragraph{Link to the reaction constants.} The same counting, applied to creation of an oxygen vacancy with two electrons, gives $wn^2p^{1/2}=S_{\mathrm O}N_C^2e^{-g_{\mathrm{red}}/k_BT}$. Here $S_{\mathrm O}$ is the density of oxygen sites and $g_{\mathrm{red}}$ the standard Gibbs energy of reduction. The right-hand side is $K_{\mathrm{red}}$. Removal of a BaO or a TiO$_2$ unit likewise gives
\begin{equation}
K_S=\frac{S_2S_{\mathrm O}}{a_2}e^{-g_S/k_BT},\qquad
K_T=\frac{S_4S_{\mathrm O}^2}{a_4}e^{-g_T/k_BT},
\end{equation}
where $g_S$ and $g_T$ are the standard Gibbs energies of the two removals. Gibbs energy is a state function, so $g_2=g_S-g_{\mathrm{red}}$ and $g_4=g_T-2g_{\mathrm{red}}$. It follows that
\begin{equation}
\kappa_2=\frac{K_S}{K_{\mathrm{red}}},\qquad \kappa_4=\frac{K_T}{K_{\mathrm{red}}^2}.
\label{link}
\end{equation}
With these values, Eq.~\eqref{genlimit} becomes the second line of Eq.~\eqref{result} for $z=2$ and Eq.~\eqref{tin} for $z=4$. Equating the barium line to $D$ returns the switch pressure~\eqref{switch}.

\subsection{What each route assumes}

Both routes assume a uniform crystal at one temperature, a fixed number of fully ionised donors, and fully ionised vacancies. Both also assume that the cation vacancies reach equilibrium with the gas and the oxide reservoir. Oxygen vacancies and holes are left out of the charge balance.

\textbf{The mass-action route} assumes that reduction and removal of the oxide unit are each in equilibrium. It uses concentrations in place of activities for the defects and electrons. It needs no model for the constants, which may come from any source. The oxygen vacancy is an intermediate: its density links the two reactions even though its charge is dropped.

\textbf{The counting route} assumes independent vacancies on a small fraction of their sites, nondegenerate electrons, an ideal gas and a large crystal. It requires equilibrium of the net reaction that exchanges electrons for a cation vacancy. Oxygen vacancies enter when $\kappa_z$ is expressed through $K_{\mathrm{red}}$ and $K_S$ or $K_T$; Eq.~\eqref{general} itself does not need them.

\subsection{A worked case with donors on 0.3 \% of the barium sites}

The compiled lattice constants of tetragonal BaTiO$_3$ are $a=$ 3.994 \AA{} and $c=$ 4.034 \AA{} at 300 K (listed by Wikipedia). One barium site per cell gives a site density $1/(a^2c)$ of 1.55 × 10²² cm$^{-3}$. All concentrations below refer to this cell volume, also at the annealing temperature. Donors on 0.3 \% of the barium sites then have a density $D$ of 4.66 × 10¹⁹ cm$^{-3}$.

The equilibrium constants are assumed parameters of a model oxide at one annealing temperature:
\begin{itemize}
\item $K_{\mathrm{red}}$: 10⁵² cm$^{-9}$;
\item $K_S$: 10³⁵ cm$^{-6}$;
\item $K_T$: 2 × 10⁵⁰ cm$^{-9}$, used when titanium vacancies replace barium vacancies;
\item $K_i=nh$: 10³⁴ cm$^{-6}$, used to check the neglect of holes.
\end{itemize}

Equation~\eqref{switch} puts the switch at an oxygen pressure of 1.15 × 10⁻⁶ atm. The table follows the model through it. The pressure slope is $d\ln n/d\ln p$, obtained by differentiating Eq.~\eqref{quad}:
\begin{equation}
\frac{d\ln n}{d\ln p}=-\frac{u}{2(1+2u)},\qquad u=\frac{n}{D_*}.
\label{pslope}
\end{equation}

\begin{center}
\begin{tabular}{cccc}
\hline
O$_2$ pressure (atm) & $n/D$, $V_{\mathrm{Ba}}''$ & slope, $V_{\mathrm{Ba}}''$ & $n/D$, $V_{\mathrm{Ti}}''''$\\
\hline
10⁻⁹ & 0.972 & -0.014 & 0.999\\
10⁻⁶ & 0.630 & -0.135 & 0.747\\
10⁻³ & 0.168 & -0.227 & 0.178\\
0.2 & 0.0478 & -0.244 & 0.0492\\
\hline
\end{tabular}
\end{center}

The switch lies between the second and third rows. Solving the full barium balance, with $2w$ and $h$ restored, changes each $n/D$ in the second column by less than 1 percent. The two neglected terms are therefore small for these assumed constants.

The plateau also has a lower end, where oxygen vacancies take over as the source of electrons. There $n=2w$, and Eq.~\eqref{red} gives $n^3=2K_{\mathrm{red}}p^{-1/2}$. This line meets $n=D$ at
\begin{equation}
p_{\mathrm{low}}^{1/2}=\frac{2K_{\mathrm{red}}}{D^3},\qquad
\frac{p_*}{p_{\mathrm{low}}}=\left(\frac{D^2}{4K_S}\right)^2.
\label{window}
\end{equation}
A wide plateau thus requires $D^2\gg4K_S$. In the model $p_{\mathrm{low}}$ is 3.90 × 10⁻¹⁴ atm.

\subsection{Reading a doping series}

At fixed pressure, $D_*$ is the donor density at the switch. For the model at 10⁻⁶ atm it corresponds to 0.322 \% of the barium sites. Differentiating Eq.~\eqref{quad} with respect to $D$ gives
\begin{equation}
\frac{d\ln n}{d\ln D}=\frac{1+u}{1+2u}.
\label{dslope}
\end{equation}
This slope falls from 1 to $1/2$ as $u$ grows, and it stays positive.

The sign matters near a resistivity anomaly. The electron resistivity is $1/(q\mu n)$, with elementary charge $q$ and mobility $\mu$. At fixed temperature, pressure, BaO activity and mobility, the model resistivity therefore falls as donors are added, on both sides of the switch. A resistivity that rises with donor content in this range means that at least one of these conditions or another assumption of the model has failed. The switch by itself explains a loss of doping efficiency $n/D$, but it does not explain a resistivity minimum.

A doping series can also separate the two vacancies. Deep in the vacancy-compensated range, doubling $D$ multiplies $n$ by 1.41 for barium vacancies and by 1.19 for titanium vacancies. Within this range the pressure exponent cannot separate them, since both give $n\propto p^{-1/4}$.